# Loss of the last Yukawa donor state and the Mott criterion

## Problem

A donor in a semiconductor binds an electron through the Coulomb attraction. If the other donors have released their electrons, that electron gas screens the attraction. Take one isotropic conduction-band valley of mass \(m\), spin degeneracy 2, permittivity \(\varepsilon\) and zero temperature. The electron's potential energy near a donor is

\[
V(r)=-\frac{e^2}{4\pi\varepsilon r}e^{-qr}.
\]

(a) At what \(q\) does the last bound state disappear?

(b) With \(q\) from linear Thomas-Fermi screening, at what electron density \(n_c\) does this happen?

(c) Silicon is implanted into GaAs at several energies and annealed, giving a flat layer 800 nm thick. The total dose is \(1.0\times10^{13}\ \mathrm{cm^{-2}}\) and the net activation 80 %. Is the layer above \(n_c\)? Use the rough values \(m=0.067\) electron masses and relative permittivity 12.9.

Here \(n\) is the density of screening electrons: active donors minus acceptors. All of them are assumed free, so the question is where the metallic state, approached from high density, first allows a donor to recapture an electron.

Lengths are measured in \(a=4\pi\varepsilon\hbar^2/(me^2)\) and energies in \(H=\hbar^2/(ma^2)\), twice the donor Rydberg. Then \(V=-e^{-qr}/r\).

## First estimate by scaling

The unscreened orbit has size \(a\). Binding should fail when the screening length \(1/q\) shrinks to about that size, so \(q\sim1\).

For the screening, let the gas have local equilibrium. A potential energy \(V\) lowers the local kinetic part of the chemical potential by \(V\), so \(\delta n=-(dn/d\mu)V\). Poisson's equation for the electron's potential energy, with the donor at the origin, reads

\[
\nabla^2V=4\pi\delta(\mathbf r)-4\pi\,\delta n
=4\pi\delta(\mathbf r)+q^2V,\qquad q^2=4\pi\frac{dn}{d\mu}.
\]

Away from the origin \((rV)''=q^2\,rV\). The decaying solution with the bare Coulomb limit at \(r\to0\) is the given potential.

A change of \(\mu\) by the Fermi energy \(E_F\) changes \(n\) by about \(n\), so \(dn/d\mu\sim n/E_F\). With \(E_F=(3\pi^2n)^{2/3}/2\),

\[
q^2\sim\frac{8\pi}{(3\pi^2)^{2/3}}\,n^{1/3}\approx2.63\,n^{1/3}.
\]

Setting \(q=1\) gives \(n^{1/3}a\sim0.38\). Scaling fixes the combination \(n^{1/3}a\); the number rests on two guesses.

## Exact solution of the model

### Why the threshold is unique

Write the radial function as \(u=r\psi\) and the energy as \(-\kappa^2/2\). For an s state,

\[
u''=\left(\kappa^2-\frac{2e^{-qr}}r\right)u,\qquad u(0)=0.
\]

Angular momentum \(l>0\) adds the positive energy \(l(l+1)/(2r^2)\). The radial function of such a bound state, used as a trial function for \(l=0\), gives a lower energy. The last state is therefore an s state. Since \(V\) rises at every \(r\) as \(q\) grows, the lowest energy rises too, and there is one threshold \(q_c\).

### Bounds on the threshold

For a lower bound take \(u=re^{-\beta r}\). The norm is \(1/(4\beta^3)\), and the kinetic integral is

\[
\frac12\int_0^\infty(1-\beta r)^2e^{-2\beta r}dr
=\frac12\left(\frac1{2\beta}-\frac1{2\beta}+\frac1{4\beta}\right)=\frac1{8\beta}.
\]

The potential integral is \(-\int_0^\infty re^{-(2\beta+q)r}dr=-1/(2\beta+q)^2\). Dividing by the norm,

\[
E(\beta)=\frac{\beta^2}2-\frac{4\beta^3}{(2\beta+q)^2}.
\]

This is negative if \(q<\sqrt{8\beta}-2\beta\). The right side is largest at \(\beta=1/2\), where it equals 1. A bound state thus exists for all \(q<1\).

For an upper bound, start the zero-energy solution with \(u'(0)=1\). While \(u>0\), \(u''<0\), so \(u\le r\) and

\[
u'(r)=1-\int_0^r\frac{2e^{-qs}}s u(s)\,ds\ \ge\ 1-\int_0^r2e^{-qs}ds\ >\ 1-\frac2q .
\]

For \(q\ge2\) the slope stays positive and \(u\) has no node. A nodeless \(u\) excludes binding: if \(v>0\) were the lowest bound state, then \((uv'-u'v)'=\kappa^2uv\). Integrated from 0 to infinity, the left side gives zero and the right side is positive, a contradiction. Hence \(1\le q_c\le2\).

### The threshold condition

Beyond the range of the potential the zero-energy solution is a straight line, \(u\to A+Br\). For \(1\le q\le2\), the sign of \(B\) decides.

- If \(u\) has no node, then \(B\ge0\), and there is no bound state.
- If \(u\) has a node at \(r_1\), cut it off there. This trial function has energy zero but a kink, so the true lowest energy is negative: a bound state exists.

It remains to show that \(B<0\) in the second case. The slope must have vanished before \(r_1\), which by the inequality above needs \((2/q)(1-e^{-qr_1})>1\), or \((2/q)e^{-qr_1}<2/q-1\le1\). Beyond the node, \(|u|\) starts with slope \(s\) and obeys \(|u|\le s(r-r_1)\le sr\), so its slope stays above \(s[1-(2/q)e^{-qr_1}]>0\). Thus \(u\) keeps falling and \(B<0\).

The threshold is \(B=0\), where \(u\) becomes constant. Outward integration gives \(B=-0.0785\) at \(q=1\) and \(B=0.2653\) at \(q=2\). Root finding between them gives

\[
q_c a=1.1906 .
\]

### A second route in momentum space

At zero energy the Schrödinger equation is

\[
\frac{k^2}2\psi(k)=\int\frac{d^3k'}{(2\pi)^3}\frac{4\pi}{|\mathbf k-\mathbf k'|^2+q^2}\psi(k').
\]

The integral over the cosine of the angle gives \(L/(2kk')\), with

\[
L=\ln\frac{(k+k')^2+q^2}{(k-k')^2+q^2}.
\]

With \(\chi=k^2\psi\), collecting factors leaves

\[
\lambda\,\chi(k)=\frac1\pi\int_0^\infty\frac{L(k,k')}{kk'}\chi(k')\,dk',\qquad\lambda=1 .
\]

For other \(q\), the largest eigenvalue \(\lambda\) measures binding strength: the potential multiplied by \(1/\lambda\) would be at threshold, so \(\lambda>1\) means a bound state. The condition \(\lambda=1\) gives \(q_c=1.190613\), against 1.190612 from the radial equation.

### How the binding energy vanishes

Let \(u_0\) be the threshold solution with \(u_0(\infty)=1\), and \(u\) the bound state at \(q=q_c-\delta\). Subtracting their equations and integrating gives

\[
\kappa^2\int_0^\infty u_0u\,dr=2\int_0^\infty\frac{e^{-qr}-e^{-q_cr}}r\,u_0u\,dr .
\]

For small \(\delta\), \(u\approx e^{-\kappa r}\) outside the potential, so the left integral is about \(1/\kappa\). On the right the difference of exponentials is \(\delta\,re^{-q_cr}\), and \(u\approx u_0\) within its range. Hence

\[
\kappa\approx2\delta\int_0^\infty e^{-q_cr}u_0^2\,dr=0.741\,\delta,\qquad E\approx-0.275\,\delta^2 .
\]

At \(\delta=0.01\) the solved value is \(\kappa=0.007418\) and the linear law gives 0.007412. The energy vanishes quadratically while the orbit's extent \(1/\kappa\) diverges.

### From screening to density

The Fermi sphere holds \(n=2(4\pi k_F^3/3)/(2\pi)^3=k_F^3/(3\pi^2)\) electrons per volume, and \(\mu=k_F^2/2\). Therefore

\[
\frac{dn}{d\mu}=\frac{k_F^2/\pi^2}{k_F}=\frac{k_F}{\pi^2},\qquad
q^2=\frac{4k_F}\pi=4\left(\frac3\pi\right)^{1/3}n^{1/3}.
\]

Setting \(q=q_c\) and restoring \(a\),

\[
n_c^{1/3}a=\frac{(q_ca)^2}{4(3/\pi)^{1/3}}=\frac{1.41756}{3.93898}=0.360 .
\]

### The implanted layer

The donor Bohr radius is the hydrogen value times \(12.9/0.067\), or 10.19 nm, and \(H=10.96\) meV. Then

\[
n_c=\left(\frac{0.35988}{10.189\times10^{-7}\ \mathrm{cm}}\right)^3=4.4\times10^{16}\ \mathrm{cm^{-3}}
=4.4\times10^{22}\ \mathrm{m^{-3}} .
\]

The layer has \(n=0.80\times10^{13}/(8.0\times10^{-5})=1.0\times10^{17}\ \mathrm{cm^{-3}}\), 2.3 times \(n_c\). In this zero-temperature model it is metallic. At the same thickness and activation, the threshold dose is \(4.4\times10^{12}\ \mathrm{cm^{-2}}\).

## Comparison of the estimate and the solution

The estimate 0.38 is 6 % above the solution 0.36, but its two guesses were each worse than that. The true \(q_c^2\) is 1.418 instead of 1, which raises the answer. The true \(dn/d\mu\) is \(3n/(2E_F)\) instead of \(n/E_F\), which lowers it by the factor \(2/3\). The product, 0.945, is close to 1 by cancellation. Correcting only the screening while keeping \(q=1\), also the threshold of the trial function, gives 0.254, and a density only 0.35 of \(n_c\). Since \(n_c\propto q_c^6\), the density is sensitive to small errors in \(q_c\).

### Screening at finite wavevector

Thomas-Fermi theory assumes a slowly varying potential. First-order perturbation theory for free electrons gives \(\delta n_p=-\Pi(p)V_p\), with

\[
\Pi=4\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac1{p^2/2+\mathbf k\cdot\mathbf p}
=\frac1{\pi^2p}\int_0^{k_F}k\ln\left|\frac{p+2k}{p-2k}\right|dk ,
\]

taken as a principal value. Integration by parts, with \(k^2/2-p^2/8\) as the antiderivative of \(k\), gives

\[
\Pi=\frac{k_F}{\pi^2}F(x),\quad
F=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|,\quad x=\frac p{2k_F}.
\]

The potential becomes \(-4\pi/(p^2+4\pi\Pi)\). Solving the momentum-space equation with it moves the criterion to \(n^{1/3}a=0.398\), a density 35 % higher.

### Exchange

Exchange in the uniform gas contributes \(-k_F/\pi\) to \(\mu\). Then \(d\mu/dk_F=k_F-1/\pi\), and at long wavelength

\[
q^2=\frac{4k_F^2}{\pi(k_F-1/\pi)} .
\]

For \(k_F>1/\pi\), where \(dn/d\mu\) is positive, the minimum of \(q\) lies at \(k_F=2/\pi\) and is \(q=4/\pi=1.273\). This exceeds \(q_c\), so this variant has no bound state at any such density. This variant puts exchange into the screening charge only, and treated so it opposes the finite-wavevector shift. With both, exchange being treated as local in the screening response alone, \(\lambda=0.928\) at the original \(n_c\), against 1.057 with Lindhard screening alone. The combined model does not bind there; its threshold moves down to \(n^{1/3}a=0.304\). The direction depends on the treatment. If the electron being bound also feels the attractive local exchange potential \(-(\pi/k_F^2)\,\delta n\), its potential becomes \(-4\pi/\{p^2[1-F/(\pi k_F)]+4\pi\Pi\}\). At long wavelength (\(F=1\)) the threshold is then \(k_F=\pi q_c^2/4+1/\pi\), or \(n^{1/3}a=0.463\), and with the full \(F\) it is also 0.46. In that treatment exchange raises \(n_c\), to about \(9.4\times10^{16}\ \mathrm{cm^{-3}}\), only just below the density of the layer. The value 0.36 is a precise property of the simple model, not a precise prediction for a material.

### The real layer

Low-temperature thresholds quoted for n-type GaAs are roughly \(1\) to \(2\times10^{16}\ \mathrm{cm^{-3}}\), so this \(n_c\) is about two to four times too high. Real donors sit at random. Without acceptors, independent positions give a potential variance \(n\int V^2d^3r=2\pi n/q\), hence an rms value of 5.4 meV at \(n_c\), which is 80 % of the 6.8 meV Fermi energy. This overstates the typical fluctuation. There are only 0.12 donors per screening sphere, and 81 % of the variance comes from the 7 % of the volume within 7.1 nm of a donor, that is, from the single-donor wells themselves. A single-donor criterion omits the overlap of randomly placed wells, and its shift of the threshold is not calculated here. Linear screening is also strained: \(|V|\) exceeds the Fermi energy within 7.1 nm of the donor. Correlation and the donor's short-range core potential are left out.

Temperature matters as well. With \(dn/d\mu\) from Fermi-Dirac statistics, the density at which \(q=q_c\) is \(4.4\times10^{16}\), \(1.05\times10^{17}\) and \(3.1\times10^{17}\ \mathrm{cm^{-3}}\) at 4.2, 77 and 300 K. The layer is therefore above the line at 4.2 K. At 77 K it lies about 5 % below, too close to call with such rough inputs. The permittivity 12.9 is a room-temperature value; a low-temperature value near 12.4 would give \(5.0\times10^{16}\) and \(1.12\times10^{17}\ \mathrm{cm^{-3}}\) at 4.2 and 77 K. At 300 K its donors bind by 0.7 meV in this model, far less than \(k_BT=25.9\) meV, so the criterion does not decide room-temperature conduction.

Two smaller effects can be sized. A rough surface barrier \(\phi=0.7\) V depletes a width \(\sqrt{2\varepsilon\phi/(en)}=100\) nm, or 12.5 % of the layer. The density returns to its bulk value within a few tens of nanometres beyond that edge. For the two-band dispersion \(k^2/(2m)=E(1+E/E_g)\), the mass \(k/(dE/dk)\) is \(m(1+2E/E_g)\). With a rough gap \(E_g=1.5\) eV it rises by 0.9 % at the Fermi energy. Used for both the screening and the donor orbit, this mass would raise \(n_c\propto m^3\) by about 3 %. That only sizes the effect: a heavier mass in the screening alone would lower \(n_c\), and the bound electron's own mass shift is not calculated here. The remaining values are in the numerical output.

## Calculated quantities

```
zero-energy slope at q a = 1: -0.0785
zero-energy slope at q a = 2: 0.2653
q_c a, shooting: 1.190612
q_c a, momentum space: 1.190613
d(kappa)/d(q_c-q) at threshold: 0.7412
kappa a at q_c a - 0.01, solved: 0.007418
kappa a at q_c a - 0.01, linear law: 0.007412
(q_c a)^2: 1.41756
4 (3/pi)^(1/3): 3.93898
n_c^(1/3) a: 0.35988
n_c^(1/3) a, independent road: 0.35991
n^(1/3) a from trial function: 0.2539
trial density / n_c: 0.351
k_F a at n_c: 1.1133
input mass: 0.067 electron masses
input relative permittivity: 12.9
input dose: 1.00e+13 cm^-2
input layer thickness: 800 nm
input net activation: 80 %
donor Bohr radius a: 10.189 nm
energy unit H: 10.956 meV
donor Rydberg H/2: 5.478 meV
critical density n_c: 4.407e+16 cm^-3
critical density n_c: 4.407e+22 m^-3
threshold dose: 4.407e+12 cm^-2
layer density: 1.000e+17 cm^-3
layer density / n_c: 2.269
screening length at n_c: 8.557 nm
donor spacing n_c^(-1/3): 28.31 nm
Fermi energy at n_c: 6.790 meV
Fermi temperature at n_c: 78.8 K
Lindhard eigenvalue at n_c: 1.0570
Lindhard n^(1/3) a: 0.3978
Lindhard critical density: 5.951e+16 cm^-3
Lindhard density / n_c: 1.350
q a at n_c with exchange: 1.4089
minimum q a with exchange: 1.2732
Lindhard+exchange eigenvalue at n_c: 0.9281
critical density at 4.2 K: 4.438e+16 cm^-3
critical density at 77.0 K: 1.049e+17 cm^-3
critical density at 300.0 K: 3.148e+17 cm^-3
layer q a at 300 K: 0.7219
layer binding energy at 300 K: 0.715 meV
kT at 300 K: 25.85 meV
rms random-donor potential at n_c: 5.43 meV
rms potential / Fermi energy: 0.800
radius where |V| = Fermi energy: 7.14 nm
input surface barrier: 0.7 V
surface depletion width of layer: 99.9 nm
depleted share of layer: 12.5 %
input band gap: 1.5 eV
nonparabolic mass shift at n_c: 0.91 %
```
